# Harrison-Tersoff Alignment: Valence Offsets and the Interface Dipole

## The problem

Two tetrahedral semiconductors A and B meet at an abrupt, unstrained (110) junction. B is GaAs throughout; A is AlAs or Ge. Each atom carries one valence s level and three valence p levels. The mean energy of its four sp3 hybrids is

$$\varepsilon_h=\frac{\varepsilon_s+3\varepsilon_p}{4}.$$

For a compound with cation c and anion a, the mean hybrid energy is

$$M=\tfrac12(\varepsilon_h^c+\varepsilon_h^a).$$

In Ge both atoms are alike and $M=\varepsilon_h$. The atomic levels below come from configuration-averaged Hartree-Fock calculations without relativity. They are measured from an electron at rest far from an isolated atom. They come from a finite orbital basis; a much larger one lowers them by 0.015 to 0.09 eV, with effects given in section 6.

| Atom | $\varepsilon_s$ (eV) | $\varepsilon_p$ (eV) | $\varepsilon_h$ (eV) |
|---|---|---|---|
| Al | −10.683 | −5.698 | −6.944 |
| Ga | −11.517 | −5.649 | −7.116 |
| Ge | −15.070 | −7.262 | −9.214 |
| As | −18.827 | −8.911 | −11.390 |

Couplings between neighbours at distance $d$ follow Harrison scaling, $V=\eta\hbar^2/(m_ed^2)$, with $\eta_{ss\sigma}=-1.32$, $\eta_{sp\sigma}=1.42$, $\eta_{pp\sigma}=2.22$, $\eta_{pp\pi}=-0.63$ and $\hbar^2/m_e=0.0762$ eV nm². Rough room-temperature lattice constants $a$ are 0.5653 nm (GaAs), 0.5661 nm (AlAs) and 0.5658 nm (Ge).

A positive offset $\Delta E_v=E_v^A-E_v^B$ means that the valence edge of A is higher.

1. Find the valence edges and the offsets on the common free-atom scale.
2. Show, for independent bonds, that no net charge crosses the junction when the mean hybrids are aligned.
3. Find how strongly a misalignment is screened, and state when full alignment is justified.
4. Recompute the two offsets with aligned mean hybrids.
5. Find the interface dipole that this alignment adds, including its direction.

"Vacuum-level alignment" here means a common free-atom zero. The vacuum level just outside a real crystal also contains that crystal's surface dipole, so this is not alignment by measured electron affinities.

## Hints

**Hint 1.** At zero wave vector, add the couplings from one atom to its four neighbours. Tetrahedral symmetry removes the s-p terms and the terms between different p orbitals.

**Hint 2.** A bond is a two-level problem holding two electrons. The derivative of its energy with respect to one hybrid level gives the occupation of that hybrid.

**Hint 3.** Per surface cell, two bonds join adjacent (110) planes: one from a cation of A to an anion of B, the other from an anion of A to a cation of B.

**Hint 4.** Treat the transferred charge as two charged planes. The charge alters the level difference that drives the transfer, so the answer must be self-consistent.

## Full solution

### 1. Valence edges on the atomic scale

Let $l_x$ be the $x$ component of a unit vector along a bond. The coupling between $p_x$ orbitals on neighbouring atoms is $l_x^2V_{pp\sigma}+(1-l_x^2)V_{pp\pi}$. Each of the four bonds has $l_x^2=1/3$, so the sum at zero wave vector is

$$V_{xx}=4\left(\tfrac13V_{pp\sigma}+\tfrac23V_{pp\pi}\right)=\tfrac43\left(V_{pp\sigma}+2V_{pp\pi}\right).$$

The s-p sum is proportional to $\sum l_x=0$, and the $p_x$-$p_y$ sum to $\sum l_xl_y=0$. What remains is the matrix

$$\begin{pmatrix}\varepsilon_p^c&V_{xx}\\V_{xx}&\varepsilon_p^a\end{pmatrix}.$$

Its lower eigenvalue is the valence edge:

$$E_v=\frac{\varepsilon_p^c+\varepsilon_p^a}{2}-\sqrt{\left(\frac{\varepsilon_p^c-\varepsilon_p^a}{2}\right)^2+V_{xx}^2}.$$

The coefficient of $V_{xx}$ is $\tfrac43(2.22-1.26)=1.28$. With $d=\sqrt3a/4$, so that $d^2=3a^2/16$, GaAs has $d^2=0.0599$ nm² and

$$V_{xx}=1.28\times\frac{0.0762}{0.0599}=1.628\ \text{eV}.$$

The mean p level of GaAs is −7.280 eV and half the p-level difference is 1.631 eV. Therefore

$$E_v^{\rm GaAs}=-7.280-\sqrt{1.631^2+1.628^2}=-9.584\ \text{eV}.$$

The same formula gives −9.588 eV for AlAs. In Ge the level difference vanishes, so the edge is $\varepsilon_p-V_{xx}=-8.886$ eV. The offsets on the atomic scale, called natural offsets, are

$$\Delta E_v^{\rm nat}({\rm AlAs/GaAs})=-0.004\ \text{eV},$$
$$\Delta E_v^{\rm nat}({\rm Ge/GaAs})=+0.698\ \text{eV}.$$

The first is small because the anion is shared and the p levels of Al and Ga differ by only 0.049 eV. The cation s level does not enter $E_v$. In the second pair the mean p levels nearly agree, −7.262 against −7.280 eV. Most of the offset comes from the square root, which is 2.304 eV in polar GaAs and 1.625 eV in Ge.

### 2. The condition for zero charge transfer

Let the unit vector $\mathbf u$ point from cation to anion. The two hybrids forming the bond are

$$|h_c\rangle=\tfrac12(|s_c\rangle+\sqrt3|p_c\rangle),\qquad |h_a\rangle=\tfrac12(|s_a\rangle-\sqrt3|p_a\rangle),$$

with both p orbitals positive along $\mathbf u$. The s-p coupling is $+V_{sp\sigma}$ when the p orbital is on the anion and $-V_{sp\sigma}$ when it is on the cation. Hence

$$\langle h_c|H|h_a\rangle=\tfrac14\left(V_{ss\sigma}-2\sqrt3V_{sp\sigma}-3V_{pp\sigma}\right)\equiv-V_2.$$

At the GaAs bond length $V_2=4.101$ eV. I use this value on both sides, which assumes equal bond lengths.

Independent bonds means that couplings between different bonds are dropped, including those between hybrids on one atom. With $x=\varepsilon_h^c-\varepsilon_h^a$, the lower level of one bond is

$$E_-=\frac{\varepsilon_h^c+\varepsilon_h^a}{2}-\frac12\sqrt{x^2+4V_2^2}.$$

It holds two electrons. Since $\partial x/\partial\varepsilon_h^a=-1$, the anion hybrid contains

$$n_a=2\frac{\partial E_-}{\partial\varepsilon_h^a}=1+q(x),\qquad q(x)=\frac{x}{\sqrt{x^2+4V_2^2}},$$

and the cation hybrid contains $1-q(x)$.

In bulk, one plane has one cation and one anion per surface cell. Its four cation hybrids and four anion hybrids hold $4(1-q)+4(1+q)=8$ electrons, which balances the core charge: 3+5 for AlAs and GaAs, 4+4 for Ge.

At the junction, define

$$x_1=\varepsilon_h^{cA}-\varepsilon_h^{aB},\qquad x_2=\varepsilon_h^{cB}-\varepsilon_h^{aA}.$$

The B ends of the two crossing bonds hold $1+q(x_1)$ and $1-q(x_2)$ electrons. In bulk B the corresponding pair holds two. The net number of electrons moved from A to B per surface cell is therefore

$$T=q(x_1)-q(x_2).$$

The difference of the arguments is

$$x_1-x_2=(\varepsilon_h^{cA}+\varepsilon_h^{aA})-(\varepsilon_h^{cB}+\varepsilon_h^{aB})=2(M_A-M_B).$$

Differentiating $q$ by the quotient rule gives

$$q'(x)=\frac{4V_2^2}{(x^2+4V_2^2)^{3/2}}>0.$$

Because $q$ increases everywhere, $T=0$ if and only if $M_A=M_B$. No expansion in polarity was needed. If $M_A>M_B$, electrons move from A to B.

This result uses the (110) plane. There the two kinds of crossing bond occur in equal numbers, and every plane is neutral before transfer. At an abrupt polar Ge/GaAs interface one kind of bond can dominate. Two electrons per bond then do not balance the core charges, and this argument does not apply.

### 3. Screening and the meaning of full alignment

Let $\Delta M=M_A-M_B$ be the difference of free-atom values. Let $U_A$ and $U_B$ be the electrostatic electron energies away from the junction. The misalignment that remains is

$$r=\Delta M+U_A-U_B.$$

The surface-cell area is $S=a^2/\sqrt2$ and the plane spacing is $h=a/(2\sqrt2)$. Treat the charge on each plane as spread evenly, which leaves out local fields around single atoms. Transfer of $T$ electrons then leaves charge density $+eT/S$ on the last plane of A and $-eT/S$ on the first plane of B. The field between them is $eT/(\varepsilon_0S)$ and points from A to B, so

$$\phi_A-\phi_B=\frac{eTh}{\varepsilon_0S}.$$

An electron has energy $U=-e\phi$, and $h/S=1/(2a)$. Thus

$$U_B-U_A=CT,\qquad C=\frac{e^2}{2a\varepsilon_0}=16.0\ \text{eV}.$$

Electrons leaving A lower the energy of the electrons that stay there, which opposes further transfer. The self-consistent condition is

$$r=\Delta M-CT(r).$$

At $r=0$ the two arguments share a value $\bar x$. To first order in $r$, $T=q'(\bar x)(x_1-x_2)=2q'(\bar x)r$. Inserting this gives

$$r=\frac{\Delta M}{\epsilon_b},\qquad \epsilon_b=1+2Cq'(\bar x).$$

There is an apparent contradiction here: the dipole vanishes at alignment, yet a dipole is needed to produce alignment. The resolution is that strict alignment is a limit. As $\epsilon_b\to\infty$, the remainder $r$ tends to zero while the product $CT=\Delta M-r$ tends to $\Delta M$. At finite screening a small misalignment survives and sustains the dipole.

Two limits show how far independent bonds can go. For a covalent junction with $\bar x=0$, $q'=1/(2V_2)$ and

$$\epsilon_b=1+\frac{C}{V_2}=1+\frac{16.0}{4.10}=4.9.$$

This is the largest value at this $V_2$ and $a$, since $q'$ is greatest at $x=0$. About 20% of the misalignment remains. In the ionic limit $|\bar x|\gg2V_2$, $q'\approx4V_2^2/|\bar x|^3$ tends to zero and $\epsilon_b$ tends to 1. The charge sits almost wholly on the anion and barely responds, so the neutrality rule loses its force.

Restoring all nearest-neighbour s and p couplings increases the screening. For GaAs, the sum over transitions between filled and empty bands gives a model dielectric constant $\epsilon=7.37$ (7.36 on a denser mesh of wave vectors). As a test, an artificial step of 0.200 eV was imposed inside GaAs in a self-consistent sixteen-plane superlattice. It left 0.0274 eV (0.0273 eV on a denser mesh), against $0.200/7.37=0.0271$ eV. This supports the $1/\epsilon$ law for the remainder in the full-band model.

### 4. Offsets with aligned mean hybrids

In the strong-screening limit A receives the added electron-energy shift

$$W=U_A-U_B=-(M_A-M_B).$$

Adding it to the natural offset gives the Harrison-Tersoff result:

$$\Delta E_v=E_v^A-E_v^B-(M_A-M_B)=(E_v-M)_A-(E_v-M)_B.$$

The free-atom zero has cancelled, since a constant added to every level of one material changes $E_v$ and $M$ equally.

For GaAs, $M=(-7.116-11.390)/2=-9.253$ eV. The values for AlAs and Ge are −9.167 and −9.214 eV. Keeping the unrounded differences,

$$\text{AlAs/GaAs: }\Delta M=+0.086\ \text{eV},\quad \Delta E_v=-0.004-0.086=-0.090\ \text{eV},$$
$$\text{Ge/GaAs: }\Delta M=+0.039\ \text{eV},\quad \Delta E_v=+0.698-0.039=+0.659\ \text{eV}.$$

In AlAs/GaAs the shift comes from the cation s level. Al lies 0.834 eV above Ga in s and 0.049 eV below it in p. The weights in $M$ are 1/8 and 3/8, giving $0.104-0.018=0.086$ eV. Thus an energy absent from the valence-edge formula enters the offset through charge neutrality.

### 5. The added dipole

The potential step is $\phi_A-\phi_B=-W/e=(M_A-M_B)/e$. A dipole layer with moment $\mu$ per area, counted positive from B to A, raises the potential on the A side by $\mu/\varepsilon_0$. Hence

$$\mu=\frac{\varepsilon_0(M_A-M_B)}{e}.$$

Electric moments point from negative to positive charge. Both values of $\Delta M$ are positive, so electrons move into GaAs and the moment points from GaAs into A. For AlAs/GaAs,

$$\mu=(8.854\times10^{-12}\ \text{F/m})(0.0860\ \text{V})=0.76\ \text{pC/m}.$$

If this dipole sat on two adjacent planes 0.1999 nm apart, each would carry $\mu/h=0.38$ µC/cm² in magnitude. For Ge/GaAs the moment is 0.35 pC/m, equivalent to 0.17 µC/cm². This second moment rests on a small difference between large levels: in a much larger atomic basis it halves to 0.17 pC/m, with the same direction. These are total dipoles, with the electronic response of the model already included. Dividing them by $\epsilon$ again would count screening twice.

### 6. How far the numbers can be trusted

With the GaAs value $\epsilon=7.37$ used for both junctions, the remainder $\Delta M/\epsilon$ changes the offsets to −0.078 eV for AlAs/GaAs and +0.664 eV for Ge/GaAs. The model dielectric constants of AlAs and Ge are about 6.5 and 12.9; using them instead moves these offsets by at most about 0.002 eV.

Self-consistent full-band superlattices of sixteen planes, with the GaAs lattice constant held fixed on both sides, give shifts $W$ of −0.094 and −0.055 eV. A denser mesh of wave vectors moves these by about −0.001 and +0.002 eV, and the larger atomic basis described below changes them to −0.099 and −0.041 eV. The aligned-hybrid rule gives −0.086 and −0.039 eV. Both computed shifts overshoot, whereas incomplete screening alone would make them too small. Even when the mean hybrids are set equal from the start, the full bands add a further shift of about −0.02 eV at each junction. Their neutral alignment therefore differs from equality of $M$ by about 0.02 eV, which is over a quarter of the AlAs/GaAs dipole shift and about half of the Ge/GaAs one. With the larger atomic basis the Ge/GaAs difference is about 0.025 eV, more than the 0.019 eV dipole shift in that basis. These calculations do not separate which of the restored couplings causes this. Added to the natural offsets of section 1, these shifts give −0.098 and +0.643 eV; with the GaAs lattice constant used for the valence edges on both sides as well, the offsets are −0.101 and +0.640 eV. The larger atomic basis moves them by about −0.003 and +0.012 eV.

Other corrections are each smaller than the dipole shifts of 0.086 and 0.039 eV, but the larger ones are not negligible beside them:

- Scalar relativity changes the AlAs/GaAs offset by −0.023 eV and the Ge/GaAs offset by less than 0.001 eV. It also raises $\Delta M$ by 0.019 eV for AlAs/GaAs, which increases that dipole by about a fifth, and by only 0.001 eV for Ge/GaAs.
- Spin-orbit splitting $\Delta_{so}$ raises a p-like valence edge by $\Delta_{so}/3$. Rough splittings of 0.34, 0.28 and 0.29 eV for GaAs, AlAs and Ge change the offsets by −0.020 and −0.017 eV.
- Giving both sides the GaAs lattice constant changes each offset by about −0.003 eV.
- A much larger orbital basis for all four atoms changes $\Delta M$ from 0.086 to 0.091 eV for AlAs/GaAs and from 0.039 to 0.019 eV for Ge/GaAs. The aligned offsets become −0.094 and +0.677 eV. This change of basis therefore moves the offsets by no more than about 0.02 eV, but it halves the Ge/GaAs dipole.

In real junctions, the measured valence offset is roughly 0.5 eV for both pairs, with GaAs above AlAs and Ge above GaAs; values for Ge/GaAs depend on how the interface is prepared. The model has both signs right and a reasonable size for Ge/GaAs, but its AlAs/GaAs offset is too small by roughly 0.4 eV. The corrections listed above do not close that gap, and its cause is not identified here. The gap matters for hole confinement: at 300 K, 0.09 eV is about 3.5 times the thermal energy, while 0.5 eV is about 19 times. Real interfaces also break the assumption of an abrupt, ideal (110) plane. If atomic rearrangement displaced 0.1 electron charge per surface cell by one plane spacing, linear screening would leave a step of about $16.0\times0.1/7.37=0.22$ eV. That exceeds either dipole shift found here.

## Variation 1: a misalignment of 0.5 eV

*Suppose the free-atom levels of A are moved rigidly until $\Delta M=0.500$ eV. What survives in the independent-bond model?*

First find $\bar x$, the common argument at alignment. For AlAs/GaAs, the original Al level must be lowered by 0.086 eV:

$$\bar x=-6.944-0.086+11.390=4.360\ \text{eV}.$$

With $4V_2^2=67.3$ eV² and $\bar x^2=19.0$ eV²,

$$q'(\bar x)=\frac{67.3}{(86.3)^{3/2}}=0.084\ \text{eV}^{-1},\qquad \epsilon_b=1+2(16.0)(0.084)=3.7.$$

The remainder is $0.500/3.7\approx0.136$ eV, and $T=2(0.084)(0.136)=0.023$ electrons per cell.

For Ge/GaAs, $\bar x=-9.214-0.039+11.390=2.137$ eV. The same steps give $q'=0.110$ eV$^{-1}$, $\epsilon_b=4.5$, a remainder of 0.110 eV and $T=0.024$. The less polar crossing bonds respond more strongly.

Solving $r=\Delta M-CT(r)$ without linearization gives the same remainders, 0.136 and 0.110 eV. A test by self-consistent diagonalization of sixteen planes of independent bonds agrees with this nonlinear solution to within $10^{-7}$ eV. That confirms the algebra within the model, not the neglect of coupling between bonds.

## Variation 2: AlAs against Ge

*Use the two results above to predict the AlAs/Ge offset and its dipole.*

Each material enters the aligned-hybrid rule through its own number $E_v-M$. The GaAs terms therefore cancel when two offsets are subtracted:

$$\Delta E_v({\rm AlAs/Ge})=-0.090-0.659=-0.749\ \text{eV}.$$

The Ge valence edge is higher. The mean-hybrid difference is $0.0860-0.0394=0.0466$ eV, with AlAs higher. The added moment is $0.761-0.349=0.41$ pC/m, pointing from Ge to AlAs. With the larger atomic basis of section 6 it becomes 0.64 pC/m, and the offset becomes −0.771 eV.

This additivity belongs to the strong-screening limit. At finite screening the remainder is $\Delta M/\epsilon_b$, and $\epsilon_b$ depends on the pair through $\bar x$. Three remainders calculated with three different values of $\epsilon_b$ need not add. For independent bonds the remainders are 0.023 eV for AlAs/GaAs, 0.009 eV for Ge/GaAs and 0.010 eV for AlAs/Ge. The first exceeds the sum of the other two by about 0.004 eV, which is the failure of additivity from this source.

## Table of computed values

```
Atomic levels, averaged Hartree-Fock: s, p, hybrid (eV)
  Al: -10.683, -5.698, -6.944
  Ga: -11.517, -5.649, -7.116
  Ge: -15.070, -7.262, -9.214
  As: -18.827, -8.911, -11.390
Ge removal energies from determinants s, p: -15.070, -7.262 eV
Largest Ga level change with basis: 0.0342 eV
hbar^2/m = 0.07620 eV nm^2; bond coupling V2 = 4.101 eV
Material: lattice constant (nm), V_xx, Ev, M, Ev-M (eV)
  GaAs: 0.5653, 1.628, -9.584, -9.253, -0.331
  AlAs: 0.5661, 1.623, -9.588, -9.167, -0.421
  Ge: 0.5658, 1.625, -8.886, -9.214, 0.327
Plane spacing: 0.1999 nm; e^2/(2 a eps0) = 16.005 eV
GaAs full-band model dielectric constant: 7.37
Imposed GaAs step 0.200 eV leaves 0.0274 eV; 0.200/epsilon = 0.0271 eV
Rough spin-orbit splittings (eV): GaAs 0.34, AlAs 0.28, Ge 0.29
AlAs/GaAs (positive offset: AlAs valence edge higher)
  natural offset: -0.004 eV
  mean-hybrid difference M_A-M_B: +0.0860 eV
  added shift of AlAs: -0.0860 eV
  neutral offset: -0.090 eV
  dipole per area, GaAs to AlAs: +0.761 pC/m
  equivalent adjacent-plane charge: +0.381 uC/cm2
  bond test: 0.500 eV misalignment leaves 0.136 eV, moves 0.0228 electrons per cell
  offset with finite screening: -0.078 eV
  full-band self-consistent shift: -0.094 eV, offset -0.098 eV
  scalar-relativistic change of neutral offset: -0.023 eV
  spin-orbit change of offset: -0.020 eV
  change if lattice constants are equal: -0.0033 eV
Ge/GaAs (positive offset: Ge valence edge higher)
  natural offset: +0.698 eV
  mean-hybrid difference M_A-M_B: +0.0394 eV
  added shift of Ge: -0.0394 eV
  neutral offset: +0.659 eV
  dipole per area, GaAs to Ge: +0.349 pC/m
  equivalent adjacent-plane charge: +0.175 uC/cm2
  bond test: 0.500 eV misalignment leaves 0.110 eV, moves 0.0244 electrons per cell
  offset with finite screening: +0.664 eV
  full-band self-consistent shift: -0.055 eV, offset +0.643 eV
  scalar-relativistic change of neutral offset: +0.000 eV
  spin-orbit change of offset: -0.017 eV
  change if lattice constants are equal: -0.0029 eV
Thermal energy at 300 K: 0.0259 eV
```
